**Loss of a dominant inner-valence ionization root in 2ph-TDA**

The program computes how the strength of each valence orbital of CO2 is distributed over electron-propagator roots. A pole `omega` corresponds to ionization energy `-omega`, `eps` is an orbital energy, `V` is a coupling to satellite states, and a weight is the squared orbital component of a root. It asserts that the satellite matrices, with the couplings of occupied orbitals to 2h1p states and of empty orbitals to 2p1h states, agree with determinant Hamiltonians for the BeH2 cation and anion, that the satellite matrices do not mix doublets with quartets, and that the equal-ladder law matches a diagonalized finite ladder. For CO2 it asserts that outer-valence orbitals keep more than half their strength in one root, that both inner-valence orbitals have smaller largest weights, and that at least one of these is below half. It also asserts that moving the studied inner level to the HOMO energy, with its couplings unchanged, restores a dominant root. In cc-pVDZ the largest inner-valence weights are 0.385 and 0.490, against 0.818 to 0.888 for the outer orbitals. The largest inner-valence weights in 6-31G also stay below half, but this smaller basis has no polarization functions and is no measure of how well the root energies are converged. In 6-311G* and aug-cc-pVDZ the strongest inner-valence roots stay near 34.5 and 34.0 eV, while their weights still change with the basis, falling to 0.33 and 0.34 in aug-cc-pVDZ.

## Program and output

```python
# Result under test: in the 2ph-TDA electron propagator an orbital keeps a
# dominant ionization root when its level is isolated, but can lose it when the
# level lies among dense, coupled two-hole-one-particle (2h1p) states.
# omega: propagator pole (ionization energy = -omega); eps: orbital energy;
# V: coupling of an orbital to satellites; weight: squared orbital component
# of a root. Satellites are 2h1p (ionization) and 2p1h (attachment) states.
# Spin orbitals are coded as 2*orbital + spin. Internal energies: hartree.
import numpy as np
from scipy import sparse
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo, symm, fci

EV = physical_constants["Hartree energy in eV"][0]


def antisym(eri, p, q, r, s):
    """<pq||rs> from spatial integrals in charge-density order."""
    P, Q, R, S = p // 2, q // 2, r // 2, s // 2
    direct = eri[P, R, Q, S] * ((p - r) % 2 == 0) * ((q - s) % 2 == 0)
    exchange = eri[P, S, Q, R] * ((p - s) % 2 == 0) * ((q - r) % 2 == 0)
    return direct - exchange


def configurations(same, other, sym, irrep):
    """Determinants (x, y, z) and the map to spin doublets."""
    dets, labels, rows, cols, vals = [], [], [], [], []

    def doublet(label, entries):
        for row, value in entries:
            rows.append(row)
            cols.append(len(labels))
            vals.append(value)
        labels.append(label)

    for x in same:
        for y in same:
            if y < x:
                continue
            for z in other:
                if sym[x] ^ sym[y] ^ sym[z] != irrep:
                    continue
                k = len(dets)
                dets.append((2 * x, 2 * y + 1, 2 * z + 1))
                if x == y:
                    doublet((x, y, z), [(k, 1.0)])
                    continue
                dets.append((2 * y, 2 * x + 1, 2 * z + 1))
                dets.append((2 * x, 2 * y, 2 * z))
                a, b = 1 / np.sqrt(2), 1 / np.sqrt(6)
                doublet((x, y, z), [(k, a), (k + 1, a)])
                doublet((x, y, z), [(k, b), (k + 1, -b), (k + 2, 2 * b)])
    T = sparse.csr_matrix((vals, (rows, cols)), shape=(len(dets), len(labels)))
    return np.array(dets), T, labels


def satellite_block(dets, eps, eri, sign):
    """First-order satellite matrix in omega; sign -1: 2h1p, +1: 2p1h."""
    x, y, z = dets.T
    M = np.diag(eps[x // 2] + eps[y // 2] - eps[z // 2])
    r, c = np.nonzero(z[:, None] == z[None, :])
    M[r, c] += sign * antisym(eri, x[r], y[r], x[c], y[c])
    for spect_r, active_r, spect_c, active_c, phase in (
            (x, y, x, y, 1), (x, y, y, x, -1), (y, x, x, y, -1), (y, x, y, x, 1)):
        r, c = np.nonzero(spect_r[:, None] == spect_c[None, :])
        M[r, c] += sign * phase * antisym(eri, z[r], active_c[c], active_r[r], z[c])
    return M


def couplings(orbs, dets, eri):
    x, y, z = dets.T
    return antisym(eri, 2 * np.asarray(orbs)[:, None], z[None, :], x[None, :], y[None, :])


def one_level(level, satellites, V):
    """Roots and weights of one level coupled to diagonal satellites."""
    M = np.diag(np.concatenate(([level], satellites)))
    M[0, 1:] = V
    M[1:, 0] = V
    w, c = np.linalg.eigh(M)
    return w, c[0] ** 2


def test_against_determinants():
    """Compare both satellite spaces with determinant Hamiltonians of BeH2."""
    mol = gto.M(atom="Be 0 0 0; H 0 0 1.33; H 0 0 -1.33", basis="sto-3g", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-13
    mf.kernel()
    assert mf.converged
    C, eps = np.asarray(mf.mo_coeff), np.asarray(mf.mo_energy)
    n, nocc = len(eps), mol.nelectron // 2
    eri = ao2mo.restore(1, ao2mo.kernel(mol, C), n)
    h1 = C.T @ mf.get_hcore() @ C
    E0 = mf.energy_elec()[0]
    occ, vir = list(range(nocc)), list(range(nocc, n))
    worst = 0.0
    for sign, same, other in ((-1, occ, vir), (1, vir, occ)):
        dets, _, _ = configurations(same, other, [0] * n, 0)
        V = couplings(same, dets, eri)
        model = np.block([[np.diag(eps[same]), V],
                          [V.T, satellite_block(dets, eps, eri, sign)]])
        nelec = (nocc + sign, nocc)
        changes = []
        for ne in nelec:
            strings = fci.cistring.make_strings(range(n), ne)
            in_vir = np.array([bin(int(s) >> nocc).count("1") for s in strings])
            changes.append(in_vir if sign < 0 else nocc - (ne - in_vir))
        level = changes[0][:, None] + changes[1][None, :]
        keep = np.argwhere(level <= 1)
        h2 = fci.direct_spin1.absorb_h1e(h1, eri, n, nelec, 0.5)
        H = np.zeros((len(keep), len(keep)))
        for k, (i, j) in enumerate(keep):
            ci = np.zeros(level.shape)
            ci[i, j] = 1.0
            out = fci.direct_spin1.contract_2e(h2, ci, n, nelec).reshape(level.shape)
            H[k] = out[keep[:, 0], keep[:, 1]]
        ref = sign * (H - E0 * np.eye(len(keep)))
        assert ref.shape == model.shape
        diff = np.abs(np.linalg.eigvalsh(ref) - np.linalg.eigvalsh(model)).max()
        simple = np.flatnonzero(level[keep[:, 0], keep[:, 1]] == 0)
        point = 0.3 * sign + 0.2j
        g_ref = np.linalg.inv(point * np.eye(len(ref)) - ref)
        g_mod = np.linalg.inv(point * np.eye(len(ref)) - model)
        m = len(same)
        diff_g = abs(g_ref[simple, simple].sum() - np.trace(g_mod[:m, :m]))
        assert diff < 1e-6 and diff_g < 1e-5
        worst = max(worst, diff)
    return worst


def molecule(basis, bond):
    mol = gto.M(atom=[["C", (0, 0, 0)], ["O", (0, 0, bond)], ["O", (0, 0, -bond)]],
                basis=basis, symmetry="D2h", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    C, eps = np.asarray(mf.mo_coeff), np.asarray(mf.mo_energy)
    sym = [int(s) for s in symm.label_orb_symm(mol, mol.irrep_id, mol.symm_orb, C)]
    names = dict(zip(mol.irrep_id, mol.irrep_name))
    eri = ao2mo.restore(1, ao2mo.kernel(mol, C), len(eps))
    return eps, eri, sym, names, mol.nelectron // 2, mf.e_tot


def dyson(eps, eri, sym, ncore, nocc, irrep):
    """Full 2ph-TDA Dyson problem in one symmetry."""
    n = len(eps)
    holes, parts = list(range(ncore, nocc)), list(range(nocc, n))
    orbs = [p for p in range(ncore, n) if sym[p] == irrep]
    blocks, coups, info = [], [], {}
    for sign, same, other in ((-1, holes, parts), (1, parts, holes)):
        dets, T, labels = configurations(same, other, sym, irrep)
        raw = satellite_block(dets, eps, eri, sign)
        half = T.T @ raw
        block = T.T @ half.T
        # doublets must not couple to the discarded quartets
        assert np.abs((T @ block).T - half).max() < 1e-8
        V = (T.T @ couplings(orbs, dets, eri).T).T
        blocks.append(block)
        coups.append(V)
        if sign < 0:
            bare = np.array([eps[i] + eps[j] - eps[a] for i, j, a in labels])
            info = dict(block=block, V=V, bare=bare, labels=labels)
    nh, npart = len(blocks[0]), len(blocks[1])
    M = np.block([[np.diag(eps[orbs]), coups[0], coups[1]],
                  [coups[0].T, blocks[0], np.zeros((nh, npart))],
                  [coups[1].T, np.zeros((npart, nh)), blocks[1]]])
    w, c = np.linalg.eigh(M)
    ionization = w < 0.5 * (eps[nocc - 1] + eps[nocc])
    info.update(orbs=orbs, w=w[ionization], weight=c[:len(orbs), ionization] ** 2,
                size=len(M), nh=nh)
    return info


# Determinant test
error = test_against_determinants()
print(f"BeH2 test, largest root difference: {error * EV:.1e} eV")

# Equally spaced satellites with equal couplings
spacing, v, level = 1.0, 0.5, 0.3
w, Z = one_level(level, spacing * np.arange(-400, 401), np.full(801, v))
law = 1 / (1 + (np.pi * v / spacing) ** 2 + ((w - level) / v) ** 2)
centre = np.abs(w) < 2
assert np.allclose(Z[centre], law[centre], rtol=0.01)  # finite-ladder error
bound = 1 / (1 + (np.pi * v / spacing) ** 2)
assert Z.max() < 1.01 * bound
print(f"Ladder: coupling/spacing = {v / spacing:.2f}, level at {level:.2f} spacings")
print(f"Ladder: largest weight {Z.max():.4f}, upper bound {bound:.4f}")

# CO2
bond, ncore = 1.16, 3
eps, eri, sym, names, nocc, etot = molecule("cc-pvdz", bond)
print(f"CO2: C-O distance {bond:.2f} angstrom, basis cc-pVDZ")
print(f"CO2: {len(eps)} orbitals, {nocc} occupied, {ncore} frozen core")
print(f"RHF total energy: {etot:.6f} hartree")
print("Orbital numbers start at 1; energies in eV; weights have no unit")
print("orb sym   -eps   2h1p-threshold  strongest-root  weight")
results, best, seen = {}, {}, []
for p in range(ncore, nocc):
    if any(abs(eps[p] - e) < 1e-5 for e in seen):
        continue
    seen.append(eps[p])
    if sym[p] not in results:
        results[sym[p]] = dyson(eps, eri, sym, ncore, nocc, sym[p])
        res = results[sym[p]]
        res["sat"], res["U"] = np.linalg.eigh(res["block"])
    res = results[sym[p]]
    weight = res["weight"][res["orbs"].index(p)]
    k = int(np.argmax(weight))
    best[p] = weight[k]
    print(f"{p + 1:3d} {names[sym[p]]:4s} {-eps[p] * EV:7.2f} {-res['sat'].max() * EV:12.2f}"
          f" {-res['w'][k] * EV:15.2f} {weight[k]:11.3f}")

inner = [ncore, ncore + 1]
outer = [p for p in best if p not in inner]
assert min(best[p] for p in outer) > 0.5
assert max(best[p] for p in inner) < min(best[p] for p in outer)
assert min(best[p] for p in inner) < 0.5
for p in inner:
    assert -eps[p] > -results[sym[p]]["sat"].max()

# The more fragmented inner-valence orbital
p = min(inner, key=lambda q: best[q])
res = results[sym[p]]
row = res["orbs"].index(p)
weight = res["weight"][row]
occupied_rows = [i for i, q in enumerate(res["orbs"]) if q < nocc]
order = np.argsort(weight)[::-1]
print(f"Studied inner-valence orbital: {p + 1} ({names[sym[p]]})")
print(f"Matrix size {res['size']}, of which 2h1p doublets {res['nh']}")
print("Its strongest lines: energy/eV, weight, weight of all occupied orbitals")
for k in sorted(order[:8], key=lambda m: -res["w"][m]):
    print(f"  {-res['w'][k] * EV:7.2f}  {weight[k]:.3f}  {res['weight'][occupied_rows, k].sum():.3f}")
needed = int(np.searchsorted(np.cumsum(weight[order]), 0.8 * weight.sum())) + 1
print(f"Total ionization weight of the orbital: {weight.sum():.4f}")
print(f"Roots needed for 80 percent of it: {needed}")

# One orbital and the 2h1p states only
bare_V = res["V"][row]
V = bare_V @ res["U"]
sat = res["sat"]
w, Z = one_level(eps[p], sat, V)
k = int(np.argmax(Z))
coupled = np.abs(V) > 1e-6
terms = V[coupled] ** 2 / (w[k] - sat[coupled]) ** 2
assert abs(1 / (1 + terms.sum()) - Z[k]) < 1e-6
m = int(np.argmax(terms))
print(f"Without 2p1h and other orbitals: strongest root {-w[k] * EV:.2f} eV, weight {Z[k]:.3f}")
print(f"  satellite reducing it most: {-sat[coupled][m] * EV:.2f} eV")
print(f"  its coupling {abs(V[coupled][m]) * EV:.3f} eV, distance to root "
      f"{abs(w[k] - sat[coupled][m]) * EV:.3f} eV")
centroid = (Z * w).sum()
width = np.sqrt((Z * (w - centroid) ** 2).sum())
assert abs(centroid - eps[p]) < 1e-8
assert abs(width - np.linalg.norm(bare_V)) < 1e-8
print(f"  centroid {-centroid * EV:.2f} eV, root-mean-square width {width * EV:.2f} eV")

half_window = 5.0 / EV
near = coupled & (np.abs(sat - eps[p]) < half_window)
count = int(near.sum())
assert count > 0
d = 2 * half_window / count
rms = np.sqrt(np.mean(V[near] ** 2))
print(f"Coupled 2h1p states within 5 eV of -eps: {count}, mean spacing {d * EV:.3f} eV")
print(f"  rms coupling {rms * EV:.3f} eV, pi*coupling/spacing {np.pi * rms / d:.2f}")
print(f"  equal-ladder estimate of largest weight {1 / (1 + (np.pi * rms / d) ** 2):.3f}")
big = int(np.argmax(np.abs(bare_V)))
i, j, a = res["labels"][big]
print(f"Largest bare coupling {abs(bare_V[big]) * EV:.2f} eV: holes {i + 1},{j + 1}, particle {a + 1}")

# Same couplings, level moved to the HOMO energy
w_up, Z_up = one_level(eps[nocc - 1], sat, V)
k_up = int(np.argmax(Z_up))
assert Z_up[k_up] > 0.5 and Z_up[k_up] > Z[k]
print(f"Level moved to {-eps[nocc - 1] * EV:.2f} eV, same couplings: weight {Z_up[k_up]:.3f}")

# Satellite energies without their first-order interaction
w2, Z2 = one_level(eps[p], res["bare"], bare_V)
k2 = int(np.argmax(Z2))
assert sat.max() > res["bare"].max()
print(f"2h1p threshold: bare {-res['bare'].max() * EV:.2f} eV, interacting {-sat.max() * EV:.2f} eV")
print(f"Bare satellites: strongest root {-w2[k2] * EV:.2f} eV, weight {Z2[k2]:.3f}")

# Second basis
eps_b, eri_b, sym_b, names_b, nocc_b, _ = molecule("6-31g", bond)
for q in inner:
    rb = dyson(eps_b, eri_b, sym_b, ncore, nocc_b, sym_b[q])
    wb = rb["weight"][rb["orbs"].index(q)]
    kb = int(np.argmax(wb))
    print(f"6-31G, orbital {q + 1} ({names_b[sym_b[q]]}): strongest root "
          f"{-rb['w'][kb] * EV:.2f} eV, weight {wb[kb]:.3f}")

print("verified")
```

Printed output:

```
BeH2 test, largest root difference: 3.2e-10 eV
Ladder: coupling/spacing = 0.50, level at 0.30 spacings
Ladder: largest weight 0.2819, upper bound 0.2884
CO2: C-O distance 1.16 angstrom, basis cc-pVDZ
CO2: 42 orbitals, 11 occupied, 3 frozen core
RHF total energy: -187.651108 hartree
Orbital numbers start at 1; energies in eV; weights have no unit
orb sym   -eps   2h1p-threshold  strongest-root  weight
  4 Ag     41.63        25.75           34.49       0.385
  5 B1u    40.17        27.03           33.98       0.490
  6 Ag     21.62        25.75           18.11       0.853
  7 B1u    20.05        27.03           16.91       0.871
  8 B2u    19.29        22.18           16.83       0.818
 10 B2g    14.59        23.19           12.79       0.888
Studied inner-valence orbital: 4 (Ag)
Matrix size 1384, of which 2h1p doublets 292
Its strongest lines: energy/eV, weight, weight of all occupied orbitals
    33.15  0.022  0.037
    34.49  0.385  0.385
    36.95  0.095  0.124
    38.68  0.157  0.158
    39.07  0.098  0.098
    40.38  0.046  0.047
    57.29  0.012  0.013
    58.44  0.010  0.012
Total ionization weight of the orbital: 0.9926
Roots needed for 80 percent of it: 6
Without 2p1h and other orbitals: strongest root 34.02 eV, weight 0.498
  satellite reducing it most: 35.85 eV
  its coupling 1.241 eV, distance to root 1.827 eV
  centroid 41.63 eV, root-mean-square width 16.28 eV
Coupled 2h1p states within 5 eV of -eps: 8, mean spacing 1.250 eV
  rms coupling 0.805 eV, pi*coupling/spacing 2.02
  equal-ladder estimate of largest weight 0.196
Largest bare coupling 3.19 eV: holes 5,10, particle 13
Level moved to 14.59 eV, same couplings: weight 0.937
2h1p threshold: bare 36.04 eV, interacting 25.75 eV
Bare satellites: strongest root 35.02 eV, weight 0.651
6-31G, orbital 4 (Ag): strongest root 39.69 eV, weight 0.453
6-31G, orbital 5 (B1u): strongest root 34.81 eV, weight 0.276
verified
```
